# Choosing the reference temperature in an Arrhenius fit of etch selectivity: a numerical check

```python
"""Weighted Arrhenius fit of etch selectivity with a centred inverse temperature.

Result under test: for ln S = ln S_r - dE*(x - x_r), x = 1/(kB*T), the estimates
of ln S_r and dE have correlation d/sqrt(d^2+s^2), d = m - x_r, and the weighted
design matrix has condition number K with K + 1/K = (1+d^2+s^2)/s.
Both are best at x_r = m, where the correlation is zero.
S: selectivity (AlN rate / SiO2 rate); dE: activation energy difference, eV;
m, s: weighted mean and standard deviation of x, 1/eV; weights are 1/sigma^2.
The data are simulated; rates and energies are rough typical values.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

kB = physical_constants["Boltzmann constant in eV/K"][0]
rng = np.random.default_rng(2024)

# Rough model of AlN and SiO2 in KOH solution
celsius = np.arange(40.0, 81.0, 5.0)
T = celsius + 273.15
x = 1 / (kB * T)
x60 = 1 / (kB * 333.15)
E_aln, E_ox = 0.65, 0.85             # eV
rate_aln60, rate_ox60 = 50.0, 0.25   # nm/min at 60 C
minutes, thickness_error, repeatability = 60.0, 0.2, 0.03
rate_aln = rate_aln60 * np.exp(-E_aln * (x - x60))
rate_ox = rate_ox60 * np.exp(-E_ox * (x - x60))
loss_ox = rate_ox * minutes
rel_ox = np.sqrt(repeatability**2 + (thickness_error / loss_ox)**2)
sigma = np.round(np.sqrt(repeatability**2 + rel_ox**2), 4)
y_true = np.log(rate_aln / rate_ox)
S = np.array([float(f"{v:.4g}") for v in
              np.exp(y_true + sigma * rng.standard_normal(len(T)))])
y = np.log(S)
w = 1 / sigma**2


def centred_fit(xv, yv, wv):
    """Return mean x, variance of x, ln S0 and dE from centred sums."""
    total = wv.sum()
    mean = (wv * xv).sum() / total
    u = xv - mean
    var = (wv * u * u).sum() / total
    return mean, var, (wv * yv).sum() / total, -(wv * u * yv).sum() / (total * var)


def design(origin, scale=1.0, xv=x):
    """Weighted design matrix for a chosen origin and scale of x."""
    return np.sqrt(w)[:, None] * np.column_stack(
        [np.ones(len(xv)), -(xv - origin) * scale])


def estimator(origin):
    """Matrix that turns the vector ln S into (ln S_r, dE)."""
    return np.linalg.pinv(design(origin)) * np.sqrt(w)


def corr_formula(origin):
    d = m - origin
    return d / np.hypot(d, s)


def cond_formula(d, spread):
    h = (1 + d * d + spread * spread) / spread
    return (h + np.sqrt(max(h * h - 4, 0.0))) / 2


W = w.sum()
m, s2, lnS0, dE = centred_fit(x, y, w)
s = np.sqrt(s2)
T0 = 1 / (kB * m)
lnA = lnS0 + m * dE
err_lnS0, err_dE = 1 / np.sqrt(W), 1 / (np.sqrt(W) * s)
err_lnA = np.sqrt((1 + m * m / s2) / W)
chi2 = (w * (y - lnS0 + dE * (x - m))**2).sum()

# The uncentred problem, solved by singular values, gives the same line
raw = np.linalg.lstsq(design(0.0), np.sqrt(w) * y, rcond=None)[0]
assert np.allclose(raw, [lnA, dE], rtol=1e-9, atol=1e-10)
assert abs(dE - (E_aln - E_ox)) < 4 * err_dE

# Repeated simulated experiments: correlations and standard errors
N = 40000
Y = y_true + sigma * rng.standard_normal((N, len(T)))
for origin in (0.0, x[0], x60, m, x[-1]):
    est = Y @ estimator(origin).T
    sample = np.corrcoef(est.T)[0, 1]
    r = corr_formula(origin)
    # five sampling standard deviations of a correlation coefficient
    assert abs(sample - r) < 5 * (1 - r * r) / np.sqrt(N)
    assert abs(est[:, 1].std() / err_dE - 1) < 0.02
    if origin == 0.0:
        sample_raw = sample
        assert abs(est[:, 0].std() / err_lnA - 1) < 0.02
        x70 = 1 / (kB * 343.15)
        spread70 = (est[:, 0] - est[:, 1] * x70).std()
    if origin == m:
        sample_centred = sample
        assert abs(est[:, 0].std() / err_lnS0 - 1) < 0.02
err70 = np.sqrt((1 + (x70 - m)**2 / s2) / W)
naive70 = np.sqrt(err_lnA**2 + (x70 * err_dE)**2)
assert abs(spread70 / err70 - 1) < 0.02
S70 = np.exp(lnS0 - dE * (x70 - m))

# Unweighted centred fit: correlated here, as the errors grow towards the cold end
u0 = x - x.mean()
plain = np.linalg.pinv(np.column_stack([np.ones(len(x)), -u0]))
corr_plain = np.corrcoef((Y @ plain.T).T)[0, 1]
corr_plain_formula = -(u0 * sigma**2).sum() / np.sqrt(
    (sigma**2).sum() * (u0**2 * sigma**2).sum())
assert abs(corr_plain - corr_plain_formula) < 5 / np.sqrt(N)

# Condition numbers from singular values against the formula
cond_raw = np.linalg.cond(design(0.0))
cond_centred = np.linalg.cond(design(m))
assert np.isclose(cond_raw, cond_formula(m, s), rtol=1e-8)
assert np.isclose(cond_centred, max(s, 1 / s), rtol=1e-8)
origins = np.linspace(0, 2 * m, 2001)
scan = [np.linalg.cond(design(o)) for o in origins]
assert int(np.argmin(scan)) == 1000
best = minimize_scalar(lambda q: np.linalg.cond(design(0.0, np.exp(q))),
                       bounds=(-8, 2), method="bounded", options={"xatol": 1e-8})
r0 = corr_formula(0.0)
assert np.isclose(best.fun, np.sqrt((1 + r0) / (1 - r0)), rtol=1e-6)
cond_both = np.linalg.cond(design(m, 1 / s))
assert abs(cond_both - 1) < 1e-8
condK_raw = np.linalg.cond(design(0.0, xv=1 / T))
condK_centred = np.linalg.cond(design(m * kB, xv=1 / T))
assert np.isclose(condK_raw, cond_formula(m * kB, s * kB), rtol=1e-8)
assert np.isclose(condK_centred, 1 / (s * kB), rtol=1e-8)

# Rounding error of normal equations formed in single precision
# (NumPy solves them in double precision and rounds the result to single)
f32 = np.float32
x32, w32 = x.astype(f32), (w / W).astype(f32)


def single_energy(y32, origin):
    u = x32 - f32(origin)
    off = -(w32 * u).sum()
    G = np.array([[w32.sum(), off], [off, (w32 * u * u).sum()]], dtype=f32)
    b = np.array([(w32 * y32).sum(), -(w32 * u * y32).sum()], dtype=f32)
    return float(np.linalg.solve(G, b)[1])


errors = []
for row in Y[:400]:
    y32 = row.astype(f32)
    ref = centred_fit(x32.astype(float), y32.astype(float), w32.astype(float))[3]
    errors.append([single_energy(y32, 0.0) - ref, single_energy(y32, m) - ref])
round_raw, round_centred = np.sqrt(np.mean(np.square(errors), axis=0))
assert round_raw > 10 * round_centred

# Sizes of neglected effects
slope = estimator(m)[1]
power = np.log(T / T0)               # prefactor ratio proportional to T
shift_power = slope @ power
assert abs(shift_power / (kB * T0) - 1) < 0.02
curve = power - estimator(m)[0] @ power + shift_power * (x - m)
diffusion, conc, layer = 5e-9, 2000.0, 50e-6   # m2/s, mol/m3, m
molar_volume = 40.99e-3 / 3260.0               # m3/mol, AlN
ceiling = diffusion * conc / layer * molar_volume * 1e9 * 60
shift_transport = slope @ (-np.log1p(rate_aln / ceiling))
z, gw = np.polynomial.hermite_e.hermegauss(12)
gw = gw / gw.sum()
bias = np.array([gw @ (np.log1p(repeatability * z) - np.log1p(q * z))
                 for q in rel_ox])
shift_log = slope @ bias
shift_offset = centred_fit(1 / (kB * (T + 0.5)), y, w)[3] - dE
per_K = 1 / (kB * T0**2)
shared = abs(E_aln - E_ox) * per_K * 0.1
separate = np.hypot(E_aln, E_ox) * per_K * 0.1

print(f"Inputs: E AlN {E_aln} eV, E SiO2 {E_ox} eV, true dE {E_aln-E_ox:.2f} eV")
print(f"Rates at 60 C: AlN {rate_aln60} nm/min, SiO2 {rate_ox60} nm/min")
print(f"Oxide etch time {minutes:.0f} min, thickness error {thickness_error} nm")
print(f"Relative repeatability of each rate {repeatability}")
print("T (C), x (1/eV), oxide loss (nm), S, sigma of ln S")
for row in zip(celsius, x, loss_ox, S, sigma):
    print("{:.0f}  {:.4f}  {:.2f}  {:.1f}  {:.4f}".format(*row))
print(f"Total weight W = {W:.1f}")
print(f"Weighted mean m = {m:.4f} 1/eV, spread s = {s:.4f} 1/eV")
print(f"Reference temperature T0 = {T0:.2f} K = {T0-273.15:.2f} C")
print(f"ln S0 = {lnS0:.4f} +- {err_lnS0:.4f}, S0 = {np.exp(lnS0):.1f}")
print(f"dE = {dE:.4f} +- {err_dE:.4f} eV")
print(f"ln A = {lnA:.3f} +- {err_lnA:.3f}, A = {np.exp(lnA):.3f}")
print(f"chi-square = {chi2:.2f} for {len(T)-2} degrees of freedom")
print(f"Correlation (ln A, dE): formula {r0:.6f}, simulated {sample_raw:.6f}")
print(f"Correlation (ln S0, dE): simulated {sample_centred:.4f}")
print(f"Number of simulated experiments {N}")
print(f"Correlation with origin at 60 C: {corr_formula(x60):.4f}")
print(f"Correlation, unweighted centred fit: {corr_plain_formula:.4f}")
print(f"Condition number, x in 1/eV, uncentred: {cond_raw:.1f}")
print(f"Condition number, x in 1/eV, centred: {cond_centred:.4f}")
print(f"Squares of these two: {cond_raw**2:.3e}, {cond_centred**2:.4f}")
print(f"Condition number, best scaling, uncentred: {best.fun:.2f}")
print(f"Condition number, centred and scaled: {cond_both:.6f}")
print(f"Condition number, 1/T in 1/K, uncentred: {condK_raw:.2f}")
print(f"Condition number, 1/T in 1/K, centred: {condK_centred:.2f}")
print(f"Single-precision sums, rms error of dE, uncentred: {round_raw:.1e} eV")
print(f"Single-precision sums, rms error of dE, centred: {round_centred:.1e} eV")
print(f"Prediction at 70 C: S = {S70:.1f}, error of ln S {err70:.4f}")
print(f"Same error with covariance of ln A and dE dropped: {naive70:.3f}")
print(f"Prefactor ratio ~ T: dE shift {shift_power:.4f} eV, kB*T0 {kB*T0:.4f} eV")
print(f"  largest curvature left in ln S: {np.abs(curve).max():.1e}")
print(f"Transport: D {diffusion:.0e} m2/s, c {conc:.0f} mol/m3, "
      f"layer {layer*1e6:.0f} um")
print(f"  AlN rate ceiling {ceiling:.2e} nm/min, at 80 C {rate_aln[-1]:.0f} nm/min")
print(f"  dE shift from transport {shift_transport:.1e} eV")
print(f"Logarithm bias, fixed weights: dE shift {shift_log:.1e} eV")
print(f"Thermometer offset 0.5 K: dE shift {shift_offset:.1e} eV")
print(f"Bath fluctuation 0.1 K, error of ln S at the reference temperature: shared {shared:.4f}, "
      f"separate {separate:.4f}")
print("OK")
```

Output:

```
Inputs: E AlN 0.65 eV, E SiO2 0.85 eV, true dE -0.20 eV
Rates at 60 C: AlN 50.0 nm/min, SiO2 0.25 nm/min
Oxide etch time 60 min, thickness error 0.2 nm
Relative repeatability of each rate 0.03
T (C), x (1/eV), oxide loss (nm), S, sigma of ln S
40  37.0574  2.26  345.2  0.0980
45  36.4750  3.71  310.9  0.0686
50  35.9106  6.00  264.0  0.0540
55  35.3635  9.55  212.4  0.0473
60  34.8327  15.00  188.0  0.0445
65  34.3177  23.24  180.9  0.0433
70  33.8176  35.55  169.4  0.0428
75  33.3319  53.72  151.4  0.0426
80  32.8600  80.22  145.6  0.0425
Total weight W = 3795.4
Weighted mean m = 34.4216 1/eV, spread s = 1.1559 1/eV
Reference temperature T0 = 337.13 K = 63.98 C
ln S0 = 5.2372 +- 0.0162, S0 = 188.1
dE = -0.1969 +- 0.0140 eV
ln A = -1.541 +- 0.484, A = 0.214
chi-square = 10.52 for 7 degrees of freedom
Correlation (ln A, dE): formula 0.999437, simulated 0.999431
Correlation (ln S0, dE): simulated 0.0050
Number of simulated experiments 40000
Correlation with origin at 60 C: -0.3351
Correlation, unweighted centred fit: -0.4900
Condition number, x in 1/eV, uncentred: 1027.1
Condition number, x in 1/eV, centred: 1.1559
Squares of these two: 1.055e+06, 1.3360
Condition number, best scaling, uncentred: 59.58
Condition number, centred and scaled: 1.000000
Condition number, 1/T in 1/K, uncentred: 10039.81
Condition number, 1/T in 1/K, centred: 10039.72
Single-precision sums, rms error of dE, uncentred: 3.1e-05 eV
Single-precision sums, rms error of dE, centred: 9.4e-08 eV
Prediction at 70 C: S = 167.1, error of ln S 0.0183
Same error with covariance of ln A and dE dropped: 0.678
Prefactor ratio ~ T: dE shift 0.0289 eV, kB*T0 0.0291 eV
  largest curvature left in ln S: 1.8e-03
Transport: D 5e-09 m2/s, c 2000 mol/m3, layer 50 um
  AlN rate ceiling 1.51e+05 nm/min, at 80 C 180 nm/min
  dE shift from transport -2.9e-04 eV
Logarithm bias, fixed weights: dE shift -4.2e-04 eV
Thermometer offset 0.5 K: dE shift -5.9e-04 eV
Bath fluctuation 0.1 K, error of ln S at the reference temperature: shared 0.0020, separate 0.0109
OK
```
